\section*{Deformation density of the LCAO one-electron bond}

\subsection*{Premises and result}

One electron is shared by two protons held at a distance $R>0$. Lengths are measured in bohr, and densities count electrons per bohr$^3$. With $r_a$ and $r_b$ the distances from the protons, take two real, normalised $1s$ orbitals with a common exponent $\zeta>0$ and overlap $S$:
\begin{equation}
a=\sqrt{\frac{\zeta^3}{\pi}}\,e^{-\zeta r_a},\qquad
b=\sqrt{\frac{\zeta^3}{\pi}}\,e^{-\zeta r_b},\qquad
S=\int ab\,dV .
\label{eq:basis}
\end{equation}
The functions are positive and not proportional, so the Cauchy--Schwarz inequality gives $0<S<1$. In the model of a linear combination of atomic orbitals (LCAO), the electron is confined to the space spanned by $a$ and $b$. Inversion through the bond midpoint $m$ exchanges $a$ and $b$. The even state is called $\sigma_g$ and the odd state $\sigma_u$; their densities are $\rho_g$ and $\rho_u$.

The \emph{promolecule} is the reference density with half an electron in each unchanged atomic orbital,
\begin{equation}
\rho_0=\tfrac12\,(a^2+b^2),
\label{eq:pro}
\end{equation}
and the \emph{deformation density} of a state with density $\rho$ is $\Delta\rho=\rho-\rho_0$. The results to be derived are
\begin{equation}
\Delta\rho_g=\frac{ab-\tfrac12 S\,(a^2+b^2)}{1+S},\qquad
\int\Delta\rho_g\,dV=0,
\label{eq:result}
\end{equation}
and
\begin{equation}
\frac{\rho_g(m)}{\rho_0(m)}=\frac{2}{1+S},\qquad \rho_u(m)=0 .
\label{eq:mid}
\end{equation}

\subsection*{Route 1: build the orbital and square it}

\begin{quote}
\textbf{Predict.} For $\psi=c_a a+c_b b$, what does a definite parity require of the coefficients? Is their magnitude $1/\sqrt2$?
\end{quote}

Inversion turns $\psi$ into $c_a b+c_b a$. Since $a$ and $b$ are linearly independent, this equals $\pm\psi$ when $c_b=\pm c_a$. An overall phase drops out of the density, so take $c_a$ real and positive. Normalisation requires $2c_a^2(1\pm S)=1$, and the overlap enters the coefficients:
\begin{equation}
\psi_g=\frac{a+b}{\sqrt{2(1+S)}},\qquad
\psi_u=\frac{a-b}{\sqrt{2(1-S)}} .
\end{equation}

\begin{quote}
\textbf{Predict.} Squaring $\psi_g$ produces a cross term in $ab$. Is that term the whole deformation density?
\end{quote}

The squares are
\begin{equation}
\rho_g=\frac{\rho_0+ab}{1+S},\qquad
\rho_u=\frac{\rho_0-ab}{1-S}.
\label{eq:squares}
\end{equation}
Besides adding the cross term, forming $\sigma_g$ scales the atomic part by $1/(1+S)$. Subtraction over a common denominator keeps both changes:
\begin{equation}
\Delta\rho_g=\frac{\rho_0+ab-(1+S)\rho_0}{1+S}
=\frac{ab-S\rho_0}{1+S}.
\label{eq:diff}
\end{equation}
This is the first formula of Eq.~\eqref{eq:result}.

\begin{quote}
\textbf{Predict.} The numerator contains a gain $ab$ and a loss $S\rho_0$. Which has the larger integral?
\end{quote}

They are equal. By definition $ab$ integrates to $S$, and $\rho_0$ integrates to one, so
\begin{equation}
\int\Delta\rho_g\,dV=\frac{S-S\cdot1}{1+S}=0 .
\end{equation}

To evaluate $S$, introduce the prolate spheroidal coordinates $\lambda=(r_a+r_b)/R\ge1$ and $\mu=(r_a-r_b)/R\in[-1,1]$, with the azimuth $\varphi$ about the bond. The volume element is $(R^3/8)(\lambda^2-\mu^2)\,d\lambda\,d\mu\,d\varphi$. Writing $w=\zeta R$, we have
\begin{equation}
ab=\frac{\zeta^3}{\pi}\,e^{-w\lambda},\qquad
\rho_0=ab\,\cosh w\mu .
\label{eq:spheroidal}
\end{equation}
Integration of $ab$ over $\varphi$ and $\lambda$ leaves a positive weight in $\mu$,
\begin{equation}
W(\mu)=\frac{w^3}{4}\int_1^\infty(\lambda^2-\mu^2)\,e^{-w\lambda}\,d\lambda
=\frac{e^{-w}}{4}\left[w^2(1-\mu^2)+2w+2\right].
\label{eq:weight}
\end{equation}
The remaining integration gives
\begin{equation}
S=\int_{-1}^{1}W\,d\mu=e^{-w}\left(1+w+\frac{w^2}{3}\right).
\label{eq:overlap}
\end{equation}

\begin{quote}
\textbf{Predict.} What is $\rho_g/\rho_0$ at the midpoint? Does it change as you leave the axis within the plane that bisects the bond?
\end{quote}

Divide Eq.~\eqref{eq:squares} by $\rho_0$ and use Eq.~\eqref{eq:spheroidal}:
\begin{equation}
\frac{\rho_g}{\rho_0}=\frac{1+1/\cosh w\mu}{1+S},\qquad
\frac{\rho_u}{\rho_0}=\frac{1-1/\cosh w\mu}{1-S}.
\end{equation}
Neither ratio depends on $\lambda$. The bisecting plane is $\mu=0$, where they equal $2/(1+S)$ and zero. Thus Eq.~\eqref{eq:mid} holds at the midpoint and throughout that plane.

\subsection*{Route 2: constrain the density matrix}

This route determines the density without constructing a molecular orbital. Put $\chi_1=a$ and $\chi_2=b$. A pure or mixed state in their span has a density operator $\hat\gamma$ and a density $\rho$ of the form
\begin{equation}
\hat\gamma=\sum_{j,k}P_{jk}\,|\chi_j\rangle\langle\chi_k|,\qquad
\rho=\sum_{j,k}P_{jk}\,\chi_j\chi_k ,
\label{eq:gamma}
\end{equation}
with a Hermitian matrix $\mathbf P$. The promolecule has $\mathbf P_0=\tfrac12\mathbf 1$, where $\mathbf 1$ is the unit matrix. Define the overlap and inversion matrices
\begin{equation}
\mathbf O=\begin{pmatrix}1&S\\S&1\end{pmatrix},\qquad
\mathbf X=\begin{pmatrix}0&1\\1&0\end{pmatrix}.
\end{equation}
On a function with coefficient column $\mathbf c$, inversion gives $\mathbf X\mathbf c$ and $\hat\gamma$ gives $\mathbf P\mathbf O\mathbf c$. Hence $\int\rho\,dV=\mathrm{tr}\,\hat\gamma=\mathrm{tr}(\mathbf P\mathbf O)$. We impose three conditions: inversion symmetry, one electron, and purity ($\hat\gamma^2=\hat\gamma$). In matrix form they read
\begin{equation}
\mathbf X\mathbf P\mathbf X=\mathbf P,\qquad
\mathrm{tr}(\mathbf P\mathbf O)=1,\qquad
(\mathbf P\mathbf O)^2=\mathbf P\mathbf O .
\end{equation}

\begin{quote}
\textbf{Predict.} A Hermitian $2\times2$ matrix has four real parameters. How many survive the first two conditions?
\end{quote}

One survives. Symmetry gives $P_{11}=P_{22}=p$ and $P_{12}=P_{21}=q$, and Hermiticity makes both real. The trace condition is $2(p+qS)=1$, so $p=\tfrac12-qS$. Therefore
\begin{equation}
\mathbf P-\mathbf P_0=q\begin{pmatrix}-S&1\\1&-S\end{pmatrix},\qquad
\Delta\rho=2q\left[ab-\tfrac12S\,(a^2+b^2)\right].
\label{eq:shape}
\end{equation}
Symmetry and electron count have fixed the shape of the deformation density, leaving its amplitude open. For any $q$ its integral is
\begin{equation}
\int\Delta\rho\,dV=\mathrm{tr}\left[(\mathbf P-\mathbf P_0)\mathbf O\right]
=q\,(1-S^2)\,\mathrm{tr}\,\mathbf X=0 .
\end{equation}

\begin{quote}
\textbf{Predict.} Purity is a quadratic condition on $q$. What distinguishes its two solutions?
\end{quote}

Multiplying out the matrices gives
\begin{equation}
\mathbf P\mathbf O=\tfrac12(\mathbf 1+\eta\mathbf X),\qquad
\eta=S+2q\,(1-S^2).
\label{eq:eta}
\end{equation}
Because $\mathbf X^2=\mathbf 1$, we find $\mathrm{tr}(\mathbf P\mathbf O\mathbf X)=\eta$, so $\eta$ is the mean parity. Likewise
\begin{equation}
(\mathbf P\mathbf O)^2-\mathbf P\mathbf O=\tfrac14(\eta^2-1)\,\mathbf 1 .
\end{equation}
Purity requires $\eta=\pm1$. Then $\mathbf P\mathbf O$ is the projector on even or odd functions: $\eta=+1$ is $\sigma_g$ and $\eta=-1$ is $\sigma_u$. Solving Eq.~\eqref{eq:eta} for $q$ and inserting it in Eq.~\eqref{eq:shape} yields
\begin{equation}
\Delta\rho=\frac{\eta-S}{1-S^2}\,\bigl(ab-S\rho_0\bigr).
\label{eq:general}
\end{equation}
For $\eta=+1$ the prefactor is $1/(1+S)$, which proves Eq.~\eqref{eq:result}. For $\eta=-1$ it is $-1/(1-S)$: the $\sigma_u$ deformation has the same shape, the opposite sign and a larger amplitude.

\begin{quote}
\textbf{Predict.} How does the midpoint density depend on $\eta$?
\end{quote}

The dependence is linear. Inversion leaves $m$ fixed, so $a(m)=b(m)$ and $ab=\rho_0$ there. Equation~\eqref{eq:general} gives
\begin{equation}
\frac{\rho(m)}{\rho_0(m)}=1+\frac{(\eta-S)(1-S)}{1-S^2}=\frac{1+\eta}{1+S}.
\end{equation}
The values $\eta=\pm1$ prove Eq.~\eqref{eq:mid}.

\begin{quote}
\textbf{Predict.} Is the promolecule an equal mixture of $\sigma_g$ and $\sigma_u$?
\end{quote}

It is not. The eigenvalues $(1\pm\eta)/2$ of $\mathbf P\mathbf O$ are the weights of the even and odd states. The promolecule has $q=0$, hence $\eta=S$, and
\begin{equation}
\rho_0=\frac{1+S}{2}\,\rho_g+\frac{1-S}{2}\,\rho_u .
\label{eq:mixture}
\end{equation}
Forming the bond from the promolecule amounts to moving the weight $(1-S)/2$ from $\sigma_u$ to $\sigma_g$.

\subsection*{The result for H$_2^+$}

Take $R=2$ bohr and $\zeta=1$ bohr$^{-1}$. Equation~\eqref{eq:overlap} gives $S=0.5865$, so the midpoint ratio is $1.261$ and the $\sigma_u$ weight in Eq.~\eqref{eq:mixture} is $0.207$. The model densities, in bohr$^{-3}$, are

\begin{center}
\begin{tabular}{lcccc}
\hline
Point & $\rho_0$ & $\rho_g$ & $\Delta\rho_g$ & $\rho_u$\\
\hline
Midpoint & $0.0431$ & $0.0543$ & $0.0112$ & $0$\\
Either proton & $0.1621$ & $0.1293$ & $-0.0328$ & $0.2877$\\
\hline
\end{tabular}
\end{center}

\begin{quote}
\textbf{Predict.} The midpoint gains density and the protons lose it. Is the region of gain bounded?
\end{quote}

Equations~\eqref{eq:diff} and \eqref{eq:spheroidal} combine to
\begin{equation}
\Delta\rho_g=ab\,\frac{1-S\cosh w\mu}{1+S},
\end{equation}
which is positive for $|\mu|<\mu_c=w^{-1}\,\mathrm{arcosh}(1/S)$, whatever the value of $\lambda$. The region of gain is therefore unbounded. It lies between the two sheets of a hyperboloid, which cut the axis at $R\mu_c/2=0.563$ bohr on either side of the midpoint. With the weight of Eq.~\eqref{eq:weight}, the number of electrons gained there is
\begin{equation}
Q=\frac{1}{1+S}\int_{-\mu_c}^{\mu_c}W(\mu)\,(1-S\cosh w\mu)\,d\mu=0.0658.
\end{equation}
Since the total vanishes and $\Delta\rho_g$ is even in $\mu$, each of the two outer regions loses $Q/2$.

\subsection*{What each route assumes}

\paragraph{Both routes.}
The nuclei are fixed, there is one electron, and its state lies in the span of two real, normalised, linearly independent functions exchanged by inversion. Neither route uses a Hamiltonian. One that commutes with inversion has no matrix element between even and odd functions, so $\sigma_g$ and $\sigma_u$ are its stationary states within this span.

Both routes also build the molecule and the promolecule from the same functions. By Eqs.~\eqref{eq:basis} and \eqref{eq:pro}, $\rho_0(m)=\zeta^3e^{-\zeta R}/\pi$. If the molecule is given another exponent $\zeta'$, with overlap $S'$, while the promolecule keeps $\zeta$, the midpoint ratio becomes
\begin{equation}
\frac{\rho_g(m)}{\rho_0(m)}=\frac{2}{1+S'}\left(\frac{\zeta'}{\zeta}\right)^3e^{-(\zeta'-\zeta)R}.
\end{equation}

\paragraph{Route 1.}
The state is taken from the start to be a normalised wave function of definite parity, so purity is built in. Shape and amplitude emerge together on squaring, and the zero integral follows from the normalisation. The exponential form of the orbitals supplies the closed formula for $S$, the hyperboloid and the value of $Q$; Eq.~\eqref{eq:diff} is obtained without it.

\paragraph{Route 2.}
The state is a Hermitian density operator, and symmetry, electron count and purity are separate premises. The first two fix the shape and the zero integral, and the radial form of the orbitals is never used. Equation~\eqref{eq:general} therefore also holds for symmetric mixtures, whose weights are non-negative for $-1\le\eta\le1$. Purity together with even parity selects $\eta=1$, and with it the amplitude $1/(1+S)$ and the midpoint ratio $2/(1+S)$.